# How far does an ac signal run in an inversion layer beyond the gate?

Dear colleague,

Your p-type silicon surface carries positive fixed charge in its SiO$_2$, and this charge inverts the surface outside the gate as well as under it. The electron layer under the gate therefore continues sideways, and an ac signal applied to the gate leaks out along it. Let $r_s$ be the sheet resistance of the outer layer and $C_D$ the depletion capacitance per unit area. I derive below, in two ways, that each unit length of gate edge has the admittance

$$y=\sqrt{\frac{j\omega C_D}{r_s}},$$

and that the signal falls off as $e^{-kx}$ with $k=\sqrt{j\omega r_sC_D}$. For a gate of area $A$ and perimeter $P$, more than half of the step from the high-frequency to the low-frequency capacitance is restored when

$$P\sqrt{\frac{C_D}{\omega r_s}}>A\,(C_{ox}+C_D).$$

## Model and conventions

Signals vary as $e^{+j\omega t}$ and admittances are written $G+j\omega C$. Square roots have a positive real part, so $\sqrt j=(1+j)/\sqrt2$. The neutral bulk is ac ground. The coordinate $x$ runs outward from a straight gate edge at $x=0$, and $v(x)$ is the small ac potential of the electron sheet.

Outside the gate I let the field of the fixed charge end entirely in the silicon. With fixed charge density $N_f$, acceptor density $N_A$, band bending $\psi_s$ and permittivity $\varepsilon_s$, the depletion approximation gives

$$W=\sqrt{\frac{2\varepsilon_s\psi_s}{qN_A}},\qquad n=N_f-N_AW,\qquad C_D=\frac{\varepsilon_s}{W},\qquad r_s=\frac{1}{q\mu n}.$$

Here $W$ is the depletion width, $n$ the electron density per unit area and $\mu$ the electron mobility in the sheet.

Take $N_f$ = 3 × 10¹¹ cm$^{-2}$ and the compiled static dielectric constant of silicon, 11.7 (Ioffe Institute, 300 K). For the model I assume $N_A$ = 10¹⁵ cm$^{-3}$, $\psi_s$ = 0.6 V and $\mu$ = 500 cm$^2$/(V s). Then $N_AW$ = 8.81 × 10¹⁰ cm$^{-2}$, which is less than $N_f$, so electrons are left over to form the sheet:

- $n$ = 2.12 × 10¹¹ cm$^{-2}$
- $r_s$ = 5.89 × 10⁴ Ω per square
- $C_D$ = 1.18 × 10⁻⁸ F/cm$^2$

## First route: a differential equation for the sheet

**The outer sheet.** Let $K(x)$ be the outward current per unit length of edge. Ohm's law in the sheet reads

$$K=-\frac{1}{r_s}\frac{dv}{dx}.$$

Raising the sheet potential by $v$ widens the depletion layer. The added acceptor charge is $-C_Dv$ per unit area. Since the fixed charge does not change, the electron charge must change by $+C_Dv$. Conservation of charge then gives

$$\frac{dK}{dx}=-j\omega C_Dv.$$

Eliminating $K$ leaves

$$\frac{d^2v}{dx^2}=k^2v,\qquad k^2=j\omega r_sC_D.$$

Let the sheet end at $x=L$, where no current leaves it. With $v(0)=V$ the solution is

$$v(x)=V\,\frac{\cosh k(L-x)}{\cosh kL},$$

and the admittance per unit edge length is

$$\frac{K(0)}{V}=\frac{k}{r_s}\tanh kL.$$

Because $k$ has a positive real part, $\tanh kL\to1$ as $L\to\infty$. The solution becomes $v=Ve^{-kx}$, and

$$y=\frac{k}{r_s}=\sqrt{\frac{j\omega C_D}{r_s}}=(1+j)\sqrt{\frac{\omega C_D}{2r_s}}.$$

The conductance and the susceptance are thus equal, and both grow as $\sqrt\omega$.

To see what this means in space, write $k=(1+j)/\delta$ with

$$\delta=\sqrt{\frac{2}{\omega r_sC_D}}.$$

The amplitude falls by a factor $e$ over the distance $\delta$. The current entering at the edge must equal the sum of all displacement currents to the bulk:

$$y=j\omega C_D\int_0^\infty e^{-kx}dx=j\omega C_D\,\frac{\delta}{2}(1-j)=\frac{\omega C_D\delta}{2}(1+j).$$

The capacitance per unit edge length is therefore $C_D\delta/2$. It equals that of a band of width $\delta/2$ that follows the gate edge at full amplitude. Since $\delta\propto\omega^{-1/2}$, this capacitance falls as $\omega^{-1/2}$.

**The gate.** Let the inversion layer under the gate be an equipotential at $v_i$, with the same $C_D$ to the bulk, and let the gate be at $v_g$. Current balance for this layer is

$$j\omega AC_{ox}(v_g-v_i)=(j\omega AC_D+Py)\,v_i.$$

The gate current is the left-hand side. Solving for $v_i$ and dividing the gate current by $j\omega AC_{ox}v_g$ gives the normalised complex capacitance

$$\frac{C-jG/\omega}{AC_{ox}}=1-\frac{v_i}{v_g}=\frac{j\omega AC_D+Py}{j\omega A(C_{ox}+C_D)+Py}.$$

Define the real ratio

$$\chi=\frac{P}{A(C_{ox}+C_D)}\sqrt{\frac{C_D}{\omega r_s}}.$$

Since $\sqrt j/j=e^{-j\pi/4}$, the edge term is $Py=j\omega A(C_{ox}+C_D)\,\chi e^{-j\pi/4}$. Hence

$$\frac{C-jG/\omega}{AC_{ox}}=1-\frac{C_{ox}}{C_{ox}+C_D}\,\frac{1}{1+\chi e^{-j\pi/4}}.$$

For $\chi\to0$ this is $C_D/(C_{ox}+C_D)$, the series value of oxide and depletion layer, which is the high-frequency capacitance. For $\chi\to\infty$ it is 1: the gate sees the oxide capacitance, which is the low-frequency value in strong inversion. The restored fraction $\rho$ of the step between them follows from the real part:

$$\rho=\frac{\chi^2+\chi/\sqrt2}{1+\sqrt2\,\chi+\chi^2},\qquad
\rho-\frac12=\frac{\chi^2-1}{2(1+\sqrt2\,\chi+\chi^2)}.$$

So $\rho>1/2$ holds precisely when $\chi>1$, which is the stated criterion. Full restoration requires $\chi\gg1$.

The imaginary part supplies a second signature:

$$\frac{G}{\omega AC_{ox}}=\frac{C_{ox}}{C_{ox}+C_D}\,\frac{\chi/\sqrt2}{1+\sqrt2\,\chi+\chi^2}.$$

Dividing numerator and denominator by $\chi$ leaves $\chi+1/\chi$ in the denominator, which is smallest at $\chi=1$. The peak of $G/\omega$ thus marks the frequency at which half the step is restored.

## Second route: remove one cell from an endless ladder

**The outer sheet.** Now cut the sheet into strips of width $h$ parallel to the edge. Per unit edge length, each strip is a series resistance $R=r_sh$ followed by a shunt admittance $g=j\omega C_Dh$ to ground. If $Z$ is the impedance of everything beyond one cell, the impedance including that cell is

$$f(Z)=R+\frac{Z}{1+gZ}.$$

An endless ladder is unchanged when one cell is added in front, so its impedance satisfies $Z=f(Z)$. This is a quadratic equation,

$$Z^2-RZ-\frac{R}{g}=0,\qquad Z_\pm=\frac R2\pm\sqrt{\frac{R^2}{4}+\frac Rg}.$$

To choose the root, call the square root $s$. Its square is $R^2/4-jr_s/(\omega C_D)$, so $(\mathrm{Re}\,s)^2=R^2/4+(\mathrm{Im}\,s)^2$. Therefore $\mathrm{Re}\,s>R/2$, and $Z_-$ has a negative real part. A network of resistors and capacitors cannot have that, which leaves $Z_+$.

A long finite ladder does approach $Z_+$. From the sum $Z_++Z_-=R$ and the product $Z_+Z_-=-R/g$ one finds $(1+gZ_+)(1+gZ_-)=1$, and hence

$$\frac{f(Z)-Z_+}{f(Z)-Z_-}=t^2\,\frac{Z-Z_+}{Z-Z_-},\qquad t=\frac{1}{1+gZ_+}.$$

The imaginary part of $Z_+$ is negative, so $gZ_+$ has a positive real part and $|t|<1$. Each added cell shrinks the ratio by $|t|^2$, whatever passive load closes the far end.

The term $R/g=r_s/(j\omega C_D)$ does not contain $h$, while $R$ vanishes with $h$. Letting $h\to0$ gives

$$Z_+\to\sqrt{\frac{r_s}{j\omega C_D}},\qquad y=\frac{1}{Z_+}=\sqrt{\frac{j\omega C_D}{r_s}}.$$

The same ladder gives the decay. Across one cell the voltage is multiplied by $t$. The product relation makes $1/t=1+gZ_+$ and $t=1+gZ_-$, so

$$t+\frac1t=2+gR=2+(kh)^2.$$

Setting $t=e^{-\theta}$ turns this into $4\sinh^2(\theta/2)=(kh)^2$, or $\theta=2\,\mathrm{arsinh}(kh/2)$. After $x/h$ cells the voltage ratio is

$$t^{x/h}=\exp\!\left[-\frac{2x}{h}\,\mathrm{arsinh}\frac{kh}{2}\right]\to e^{-kx}\qquad(h\to0).$$

**The gate.** Replace the gate and the layer beneath it by their Thévenin equivalent. With the ladder disconnected, the layer sits at

$$v_{oc}=\frac{C_{ox}}{C_{ox}+C_D}\,v_g,$$

and the source admittance is $j\omega A(C_{ox}+C_D)$. Connecting the ladder along the perimeter loads this source, and the layer potential drops to

$$v_i=\frac{v_{oc}}{1+u},\qquad u=\frac{P}{j\omega A(C_{ox}+C_D)Z_+}.$$

The normalised gate capacitance is the real part of $1-v_i/v_g$. Without the ladder $u=0$; with a perfect ac short to the bulk $u\to\infty$. The restored fraction of the step is therefore

$$\rho=1-\mathrm{Re}\,\frac{1}{1+u}=\frac12+\frac{|u|^2-1}{2|1+u|^2}.$$

The last form holds for any phase of $u$ as long as $u\neq-1$. Half the step is restored at $|u|=1$, and more than half when $|u|>1$. Inserting the limit of $Z_+$ gives

$$|u|=\frac{P}{A(C_{ox}+C_D)}\sqrt{\frac{C_D}{\omega r_s}},$$

and the criterion follows again, this time without splitting $y$ into its parts.

## What each route assumes

**Both routes** use the following premises:

- The response is linear, and $r_s$ and $C_D$ are uniform outside the gate.
- The sheet exchanges charge with the bulk through $C_D$ alone, so generation and recombination are left out.
- The depletion layer passes its displacement current vertically, which requires $W|k|\ll1$.
- The edge is straight on the scale of $1/|k|$, and the bulk has no resistance.
- The layer under the gate is an equipotential.
- The sheet current is drift alone. Diffusion, with the Einstein relation and $q\,\delta n=-C_Dv$, would multiply the sheet conductance by $1+k_BTC_D/(q^2n)$. In the model at 300 K the added term is 0.00895.

**The first route** also assumes a continuous, twice differentiable potential and a condition at the far end. In return it covers a sheet of finite length $L$ through the factor $\tanh kL$.

**The second route** assumes no differential equation. It needs identical cells, a passive network and an endless sheet, because removing a cell from a finite or non-uniform sheet leaves a different sheet. The continuum enters at the end, through $h\to0$.

The equipotential premise can be put in terms of your layout. Take a long strip gate of width $b$, whose inner layer has sheet resistance $r_i$. Inside, the departure of the potential from $v_{oc}$ varies as $\cosh\kappa x'$, with $x'$ measured from the centre line and $\kappa^2=j\omega r_i(C_{ox}+C_D)$. The layer is flat when $|\kappa b/2|^2\ll1$. With $P/A=2/b$, this quantity at $\chi=1$ is

$$\left|\frac{\kappa b}{2}\right|^2=\frac{r_i}{r_s}\,\frac{C_D}{C_{ox}+C_D}.$$

A gate bias that makes $r_i\ll r_s$ thus secures the premise at the half-restoration frequency. The quantity grows in proportion to $\omega$ above it.

## Numbers for a strip gate, and a warning about round dots

For a model strip I assume $b$ = 0.1 mm and $C_{ox}$ = 3.5 × 10⁻⁸ F/cm$^2$. The strip is much longer than $\delta$, so its ends are left out and $P/A=2/b$. Setting $\chi=1$ gives

$$f_c=\frac{1}{2\pi}\left(\frac{P}{A}\right)^2\frac{C_D}{r_s(C_{ox}+C_D)^2},$$

which is 5.81 × 10⁵ Hz here. Three frequencies give:

| $f$ (Hz) | $\delta$ (mm) | $\chi$ | $C/(AC_{ox})$ | $G/(\omega AC_{ox})$ |
|---|---|---|---|---|
| 10⁵ | 0.678 | 2.41 | 0.802 | 0.125 |
| 10⁶ | 0.214 | 0.762 | 0.567 | 0.152 |
| 10⁷ | 0.0678 | 0.241 | 0.374 | 0.0912 |

The high-frequency limit of the fourth column is 0.252. The frequency $f_c$ lies between the first two rows. At the highest frequency $W|k|$ is 0.0184, in keeping with the vertical-current premise.

At $\chi=1$ the definition of $\chi$ can be rearranged to

$$|k|=\frac PA\,\frac{C_D}{C_{ox}+C_D}.$$

For a round dot of radius $a$, $P/A=2/a$, so $|k|a=2C_D/(C_{ox}+C_D)<2$. The radius is then not large compared with $1/|k|$, and the straight-edge premise fails at the crossover for any oxide thickness. The sheet equation in polar form,

$$\frac{d^2v}{dr^2}+\frac1r\frac{dv}{dr}=k^2v,$$

has the decaying solution $K_0(kr)$, a modified Bessel function. Since $K_0'=-K_1$, the edge admittance becomes

$$y_{dot}=\sqrt{\frac{j\omega C_D}{r_s}}\;\frac{K_1(ka)}{K_0(ka)}.$$

For a dot with $a=b$ and the same layers, the Bessel ratio at $f_c$ has magnitude 1.70. Then $|u|$ equals this number, which exceeds 1, and the phase-independent form of $\rho$ shows that the dot has already regained more than half its step at $f_c$. For a dot, therefore, use $|u|=1$ with $y_{dot}$ in place of $1/Z_+$ to find the frequency of half restoration.